# Does a charged lanthanum–vacancy pair in hafnia have a dipole moment?: a program that tests the result

```python
# RESULT UNDER TEST
# The dipole p(O) = sum q_i (r_i - O) is independent of the origin O only if
# the net charge Q is zero. In hafnia a La dopant (-1 e) with an oxygen vacancy
# (+2 e) has Q = +1 e and no dipole of its own; two La with one vacancy have one.
# With La fixed, the work of a field on a vacancy hop is well defined for both.
# Symbols: a = fluorite lattice constant, V = vacancy, E = macroscopic field.
# Internal units: nm, elementary charge e, volt, eV.
import itertools
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad

coulomb = sc.e / (4 * np.pi * sc.epsilon_0) * 1e9      # V nm per e
debye_per_enm = sc.e * 1e-9 / (1e-21 / sc.c)

# ---------- inputs: rough typical values for a La-doped hafnia capacitor
a = 0.51                 # nm
field = 0.2              # V/nm, along +z
thickness = 10.0         # nm
temperature = 273.15 + 85.0
eps_r = 30.0
la_fraction = 0.05
barrier = 0.8            # eV
breakdown = 0.4          # V/nm
born_charge = 5.0        # e, size of a hafnium dynamical charge
ion_shift = 0.01         # nm, unbalanced relaxation of one ion
site_bias = 0.1          # eV, assumed site difference in the polar phase
electrode_distance = 1.0  # nm
kT = sc.k * temperature / sc.e

la1 = np.zeros(3)
la2 = a * np.array([0.5, 0.5, 0.0])
v_up = a * np.array([0.25, 0.25, 0.25])
v_down = a * np.array([0.25, 0.25, -0.25])
q_pair = np.array([-1.0, 2.0])
q_neutral = np.array([-1.0, -1.0, 2.0])
pair_up, pair_down = np.array([la1, v_up]), np.array([la1, v_down])
neutral_up = np.array([la1, la2, v_up])
neutral_down = np.array([la1, la2, v_down])
d = np.linalg.norm(v_up - la1)


def moment(q, r, origin):
    return q @ (r - origin)


def potential(q, r, points):
    dist = np.linalg.norm(points[:, None, :] - r[None, :, :], axis=2)
    return coulomb * (1 / dist) @ q


# Dipole read from the exact potential on a sphere centred on the origin
nodes, weights = np.polynomial.legendre.leggauss(48)
phi = np.arange(96) * 2 * np.pi / 96
ct, ph = np.meshgrid(nodes, phi, indexing="ij")
st = np.sqrt(1 - ct**2)
normals = np.stack([st * np.cos(ph), st * np.sin(ph), ct], axis=2).reshape(-1, 3)
solid = np.repeat(weights * 2 * np.pi / 96, 96)


def sphere_dipole(q, r, origin, radius=6.0):
    pot = potential(q, r, origin + radius * normals)
    return 3 * radius**2 / (4 * np.pi * coulomb) * ((solid * pot) @ normals)


# ---------- pair: four origins, four dipoles
origin_rules = {
    "La": lambda r: r[0],
    "midpoint": lambda r: (r[0] + r[1]) / 2,
    "vacancy": lambda r: r[1],
    "charge centre": lambda r: 2 * r[1] - r[0],
}
expected_multiple = {"La": 2.0, "midpoint": 1.5, "vacancy": 1.0,
                     "charge centre": 0.0}
pair_dipoles = {}
for name, rule in origin_rules.items():
    measured = sphere_dipole(q_pair, pair_up, rule(pair_up))
    assert np.allclose(measured, expected_multiple[name] * (v_up - la1), atol=1e-8)
    pair_dipoles[name] = np.linalg.norm(measured)

# ---------- neutral complex: same dipole about every origin
p_neutral = np.array([0, 0, a / 2])
for origin in (la1, la2, v_up, np.array([0.7, -0.4, 1.1])):
    assert np.allclose(sphere_dipole(q_neutral, neutral_up, origin),
                       p_neutral, atol=1e-8)

# ---------- decay of what remains after the monopole is removed
axis = (v_up - la1) / d


def decay_exponent(origin):
    rest = []
    for radius in (50.0, 100.0):
        pot = potential(q_pair, pair_up, (origin + radius * axis)[None, :])[0]
        rest.append(abs(pot - coulomb * q_pair.sum() / radius))
    return np.log2(rest[0] / rest[1])


exp_centre = decay_exponent(2 * v_up - la1)
exp_la = decay_exponent(la1)
assert abs(exp_centre - 3) < 0.04 and abs(exp_la - 2) < 0.04

# ---------- a compensating La at R: total dipole = pair dipole about R
compensated = {}
for distance in (1.0, 2.0):
    site = np.array([0.0, 0.0, -distance])
    q_all = np.append(q_pair, -1.0)
    r_all = np.vstack([pair_up, site])
    measured = sphere_dipole(q_all, r_all, np.array([0.2, 0.1, -0.3]))
    assert np.allclose(measured, moment(q_pair, pair_up, site), atol=1e-7)
    compensated[distance] = measured[2]

# ---------- uniform background in a supercell: dipole follows the window
cell = 2 * a
steps = (np.arange(20) + 0.5) / 20 * cell - cell / 2
grid = np.array(list(itertools.product(steps, repeat=3)))
window_dipoles = []
for centre in (np.array([0.06, 0.06, 0.06]), np.array([0.06, 0.06, 0.16])):
    assert np.all(np.abs(pair_up - centre) < cell / 2)
    background = np.full(len(grid), -q_pair.sum() / len(grid))
    total = q_pair @ pair_up + background @ (grid + centre)
    assert np.allclose(total, moment(q_pair, pair_up, centre), atol=1e-10)
    window_dipoles.append(total[2])

# ---------- fluorite: no La-V-La complex has zero dipole (integers, a/4 units)
cations = [2 * np.array(n) for n in itertools.product(range(-2, 4), repeat=3)
           if sum(n) % 2 == 0]
vac = np.array([1, 1, 1])
all_sizes, near_sizes = [], []
for c1, c2 in itertools.combinations(cations, 2):
    size = np.linalg.norm(2 * vac - c1 - c2)
    all_sizes.append(size)
    if np.sum((c1 - vac)**2) == 3 and np.sum((c2 - vac)**2) == 3:
        near_sizes.append(size)
assert min(all_sizes) == 2.0
assert len(near_sizes) == 6 and np.allclose(near_sizes, 2.0)

# ---------- hop work from Coulomb energies with two distant source charges
far = 1.0e4
source = field * far**2 / (2 * coulomb)
q_source = np.array([source, -source])
r_source = np.array([[0, 0, -far], [0, 0, far]])


def hop_work(q, r_high, r_low):
    return q @ (potential(q_source, r_source, r_high)
                - potential(q_source, r_source, r_low))


work_formula = 2 * field * (v_up - v_down)[2]
work_pair = hop_work(q_pair, pair_down, pair_up)
work_neutral = hop_work(q_neutral, neutral_down, neutral_up)
assert abs(work_pair - work_formula) < 1e-6
assert abs(work_neutral - work_formula) < 1e-6
assert np.isclose(np.linalg.norm(v_up - la1), np.linalg.norm(v_down - la1))
assert np.isclose(np.linalg.norm(v_up - la2), np.linalg.norm(v_down - la2))

# Work guessed from a dipole whose origin travels with the defect
guessed = {}
for name, rule in origin_rules.items():
    o_up, o_down = rule(pair_up), rule(pair_down)
    change = moment(q_pair, pair_up, o_up) - moment(q_pair, pair_down, o_down)
    guessed[name] = field * change[2]
    missing = q_pair.sum() * field * (o_up - o_down)[2]
    assert abs(guessed[name] + missing - work_pair) < 1e-6
for rule in (lambda r: r[0], lambda r: r[2], lambda r: r.mean(axis=0)):
    change = (moment(q_neutral, neutral_up, rule(neutral_up))
              - moment(q_neutral, neutral_down, rule(neutral_down)))
    assert abs(field * change[2] - work_neutral) < 1e-6
assert abs(guessed["midpoint"] - work_pair) > 0.02

# ---------- populations and hop rate from a double well along z
h = a / 4


def well(z, tilt):
    return barrier * ((z / h)**2 - 1)**2 - tilt * z


def weight(low, high, tilt):
    return quad(lambda z: np.exp(-well(z, tilt) / kT), low, high,
                points=[np.sign(low + high) * h], limit=200)[0]


ratio = np.exp(work_pair / kT)
ratio_midpoint = np.exp(guessed["midpoint"] / kT)
ratio_well = weight(0, 2 * h, 2 * field) / weight(-2 * h, 0, 2 * field)
# the tilt changes the two well widths by a few per cent
assert abs(ratio_well / ratio - 1) < 0.05

mass = 15.999 * sc.atomic_mass
stiffness = 8 * barrier / h**2 * sc.e * 1e18           # N/m
attempt = np.sqrt(stiffness / mass) / (2 * np.pi)
rate = attempt * np.exp(-barrier / kT)
flux = np.sqrt(sc.k * temperature / (2 * np.pi * mass)) * np.exp(-barrier / kT)
rate_well = flux / (weight(0, 2 * h, 0.0) * 1e-9)
assert abs(rate_well / rate - 1) < 0.03                # anharmonic correction

# ---------- polarization change: count charge crossing a plane in the film
density = la_fraction * 4 / a**3 / 2                   # vacancies per nm^3
to_uc_cm2 = sc.e * 1e18 * 100
delta_p = 2 * density * (a / 2) * to_uc_cm2
rng = np.random.default_rng(7)
start = rng.uniform(0, thickness, 2_000_000)
crossed = np.mean((start < thickness / 2) & (start + a / 2 >= thickness / 2))
counted = 2 * density * thickness * crossed * to_uc_cm2
assert abs(counted / delta_p - 1) < 0.03               # counting noise below 1%

# ---------- neglected effects: single sample cases, not upper bounds
# The stray La below sits on the hop line, where fluorite has no cation site.
# On real cation sites one La can shift the hop work by about 0.2 eV, and
# randomly placed La at 5 % spread it by about 0.12 eV rms.
work_one_electron = hop_work(np.array([-1.0, 1.0]), pair_down, pair_up)
assert abs(work_one_electron - work_formula / 2) < 1e-6
spacing = density**(-1 / 3)
stray = np.array([[a / 4, a / 4, spacing]])
pot_stray = potential(np.array([-1.0]), stray, np.array([v_up, v_down])) / eps_r
stray_effect = abs(2 * (pot_stray[0] - pot_stray[1]))
neighbour = neutral_up + np.array([0, 0, spacing])
neighbour_effect = abs(q_neutral @ (
    potential(q_neutral, neighbour, neutral_up)
    - potential(q_neutral, neighbour, neutral_down))) / eps_r


def image_energy(q, r):
    mirror = r.copy()
    mirror[:, 2] = -2 * electrode_distance - r[:, 2]
    return 0.5 * q @ potential(-q, mirror, r) / eps_r


one = np.array([2.0])
step = 1e-4
force = -(image_energy(one, np.array([[0, 0, step]]))
          - image_energy(one, np.array([[0, 0, -step]]))) / (2 * step)
image_force = -coulomb * 4 / (eps_r * (2 * electrode_distance)**2)
assert abs(force / image_force - 1) < 1e-5
image_effect = abs(image_energy(q_pair, pair_up) - image_energy(q_pair, pair_down))
relax_effect = 2 * born_charge * ion_shift * field
ratio_biased = np.exp((work_pair - site_bias) / kT)

# ---------- output
print("INPUTS (rough typical values)")
print(f"lattice constant a: {a:.2f} nm")
print(f"field: {field * 10:.1f} MV/cm")
print(f"film thickness: {thickness:.0f} nm")
print(f"voltage across film: {field * thickness:.1f} V")
print(f"temperature: {temperature:.2f} K")
print(f"thermal energy kT: {kT:.4f} eV")
print(f"relative permittivity: {eps_r:.0f}")
print(f"La share of cations: {100 * la_fraction:.0f} %")
print(f"hop barrier: {barrier:.1f} eV")
print("PAIR La-V, NET CHARGE +1 e")
print(f"La-V distance d: {d:.4f} nm")
for name, value in pair_dipoles.items():
    print(f"dipole size, origin at {name}: {abs(value):.4f} e nm")
print(f"decay exponent of remainder, charge centre: {exp_centre:.3f}")
print(f"decay exponent of remainder, La: {exp_la:.3f}")
for distance, value in compensated.items():
    print(f"total p_z, extra La at z = -{distance:.0f} nm: {value:.4f} e nm")
print(f"supercell p_z, window centre z = 0.06 nm: {window_dipoles[0]:.4f} e nm")
print(f"supercell p_z, window centre z = 0.16 nm: {window_dipoles[1]:.4f} e nm")
print("NEUTRAL COMPLEX La-V-La")
print(f"dipole, every origin: {p_neutral[2]:.4f} e nm")
print(f"same dipole: {p_neutral[2] * debye_per_enm:.2f} D")
print(f"La-La placements enumerated: {len(all_sizes)}")
print(f"smallest dipole among them: {min(all_sizes) * a / 4:.4f} e nm")
print("VACANCY HOP ALONG THE FIELD, La FIXED")
print(f"hop length: {a / 2:.4f} nm")
print(f"work, pair: {work_pair:.4f} eV")
print(f"work, neutral complex: {work_neutral:.4f} eV")
for name, value in guessed.items():
    print(f"pair work guessed, moving origin {name}: {abs(value):.4f} eV")
print(f"population ratio, true work: {ratio:.1f}")
print(f"population ratio, double-well integral: {ratio_well:.1f}")
print(f"population ratio, midpoint guess: {ratio_midpoint:.1f}")
print(f"vacancy density: {density:.3f} per nm^3")
print(f"polarization change, all hop: {delta_p:.2f} uC/cm2")
print(f"polarization change, counted: {counted:.2f} uC/cm2")
print("NEGLECTED EFFECTS")
print(f"hop work if V holds one electron: {work_one_electron:.4f} eV")
print(f"mean spacing of complexes: {spacing:.2f} nm")
print(f"test La on hop line at that spacing, not a cation site: {stray_effect:.4f} eV")
print(f"one complex above at that spacing, dipole up: {neighbour_effect:.4f} eV")
print(f"images, electrode {electrode_distance:.0f} nm away: {image_effect:.4f} eV")
print(f"relaxation, {born_charge:.0f} e moved {ion_shift:.2f} nm: {relax_effect:.4f} eV")
print(f"ratio with {site_bias:.1f} eV site bias against field: {ratio_biased:.2f}")
print(f"attempt frequency: {attempt / 1e12:.2f} THz")
print(f"mean hop time at zero field: {1e3 / rate:.1f} ms")
print(f"hop time factor per extra 0.1 eV: {np.exp(0.1 / kT):.1f}")
print(f"assumed breakdown field / field: {breakdown / field:.1f}")
print("ALL CHECKS PASSED")
```

Running it gives:

```
INPUTS (rough typical values)
lattice constant a: 0.51 nm
field: 2.0 MV/cm
film thickness: 10 nm
voltage across film: 2.0 V
temperature: 358.15 K
thermal energy kT: 0.0309 eV
relative permittivity: 30
La share of cations: 5 %
hop barrier: 0.8 eV
PAIR La-V, NET CHARGE +1 e
La-V distance d: 0.2208 nm
dipole size, origin at La: 0.4417 e nm
dipole size, origin at midpoint: 0.3313 e nm
dipole size, origin at vacancy: 0.2208 e nm
dipole size, origin at charge centre: 0.0000 e nm
decay exponent of remainder, charge centre: 2.990
decay exponent of remainder, La: 2.003
total p_z, extra La at z = -1 nm: 1.2550 e nm
total p_z, extra La at z = -2 nm: 2.2550 e nm
supercell p_z, window centre z = 0.06 nm: 0.1950 e nm
supercell p_z, window centre z = 0.16 nm: 0.0950 e nm
NEUTRAL COMPLEX La-V-La
dipole, every origin: 0.2550 e nm
same dipole: 12.25 D
La-La placements enumerated: 5778
smallest dipole among them: 0.2550 e nm
VACANCY HOP ALONG THE FIELD, La FIXED
hop length: 0.2550 nm
work, pair: 0.1020 eV
work, neutral complex: 0.1020 eV
pair work guessed, moving origin La: 0.1020 eV
pair work guessed, moving origin midpoint: 0.0765 eV
pair work guessed, moving origin vacancy: 0.0510 eV
pair work guessed, moving origin charge centre: 0.0000 eV
population ratio, true work: 27.2
population ratio, double-well integral: 26.6
population ratio, midpoint guess: 11.9
vacancy density: 0.754 per nm^3
polarization change, all hop: 6.16 uC/cm2
polarization change, counted: 6.12 uC/cm2
NEGLECTED EFFECTS
hop work if V holds one electron: 0.0510 eV
mean spacing of complexes: 1.10 nm
test La on hop line at that spacing, not a cation site: 0.0206 eV
one complex above at that spacing, dipole up: 0.0065 eV
images, electrode 1 nm away: 0.0064 eV
relaxation, 5 e moved 0.01 nm: 0.0200 eV
ratio with 0.1 eV site bias against field: 1.07
attempt frequency: 7.76 THz
mean hop time at zero field: 23.3 ms
hop time factor per extra 0.1 eV: 25.5
assumed breakdown field / field: 2.0
ALL CHECKS PASSED
```
